# Lateral p-n junction in a two-dimensional sheet by conformal mapping: a program that tests the result

```python
"""Lateral p-n junction in a two-dimensional sheet (plane z=0, uniform along y).

Result under test, full-depletion electrostatics:
  infinite sheet: W = 4 eps V / [e (Na+Nd) sin(theta0)],
                  theta0 = pi Na/(Na+Nd),  xn/xp = tan(theta0/2)**2;
                  equal doping N: half-width l = eps V/(e N)
  equal doping, metal contacts with outer edges at +-L:
                  C = dQ/dV = eps K(k')/K(k), k = l/L,
                  close to (2 eps/pi) ln(4 L/l) when l << L
V: total electrostatic drop; eps: mean permittivity of the two half-spaces;
Na, Nd: sheet dopings; xp, xn: depleted lengths; Q: charge per unit length on
the n side; K: complete elliptic integral of the first kind.
Numerical tests use units with e = eps = 1; the example uses SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ellipk, ellipkm1


def infinite_sheet_edges(drop, donors, acceptors, eps=1.0, charge=1.0):
    """Derived depleted lengths xn, xp and the angle theta0."""
    total = donors + acceptors
    theta0 = np.pi * acceptors / total
    half = 2 * eps * drop / (charge * total * np.sin(theta0))
    return half * (1 - np.cos(theta0)), half * (1 + np.cos(theta0)), theta0


def scaled_drop(k):
    """Derived eps*V/(e*N*L) for contacts ending at +-L."""
    value = quad(lambda q: ellipk(q*q) * (1 - q*np.arctanh(q)), 0, k,
                 epsabs=1e-13, epsrel=1e-11)[0]
    return 2 * value / np.pi


def gap_ratio(drop_scaled):
    return brentq(lambda k: scaled_drop(k) - drop_scaled, 1e-8, 0.8,
                  xtol=1e-13)


def capacitance_factor(k):
    """Derived C/eps."""
    return ellipkm1(k*k) / ellipk(k*k)


def solve_sheet(drop, donors, acceptors, length, stretch, half_cells=400):
    """Boundary elements with the constraint carrier density >= 0.

    Metal beyond |x| = length/2 has no bound on its charge.
    """
    g = np.sin(np.linspace(0, np.pi/2, half_cells + 1))
    positive = length * np.sinh(stretch*g) / np.sinh(stretch)
    edges = np.concatenate((-positive[::-1], positive[1:]))
    mid = (edges[1:] + edges[:-1]) / 2
    width = np.diff(edges)
    d = edges[None, :] - mid[:, None]
    primitive = d * np.log(np.abs(d)) - d
    coulomb = -np.diff(primitive, axis=1) / (2*np.pi)
    sign = np.where(mid > 0, 1.0, -1.0)
    bound = np.where(mid > 0, donors, -acceptors)
    target = sign * drop / 2
    semiconductor = np.abs(mid) < length/2
    depleted = np.zeros(mid.size, dtype=bool)
    changed = mid.size
    for _ in range(60):
        free = ~depleted
        m = free.sum()
        matrix = np.zeros((m + 1, m + 1))
        matrix[:m, :m] = coulomb[np.ix_(free, free)]
        matrix[:m, m] = -1.0
        matrix[m, :m] = width[free]
        fixed = np.where(depleted, bound, 0.0)
        rhs = np.append(target[free] - (coulomb @ fixed)[free],
                        -width @ fixed)
        answer = np.linalg.solve(matrix, rhs)
        sigma = fixed.copy()
        sigma[free] = answer[:m]
        phi = coulomb @ sigma - answer[m]
        renewed = semiconductor & np.where(
            depleted, sign*(target - phi) > 0, sign*(sigma - bound) > 0)
        changed = np.count_nonzero(renewed != depleted)
        if changed == 0:
            break
        depleted = renewed
    # An edge inside a cell may leave one undecided cell on each side.
    assert changed <= 2
    xn = edges[1:][depleted].max()
    xp = -edges[:-1][depleted].min()
    return dict(xn=xn, xp=xp, cell=width[depleted].max(), mid=mid, phi=phi,
                charge=np.sum((sigma*width)[mid > 0]))


# Coulomb field of the complete charge distribution on an infinite sheet.
def sheet_charge(t):
    return 1.0 if t <= 1 else 2*np.arcsin(1/t)/np.pi


def coulomb_field(x):
    def smooth(t):
        return sheet_charge(t) * 2*t/(x + t)

    def ordinary(t):
        return smooth(t)/(t - x)
    if x < 1:
        value = quad(smooth, 0, 1, weight='cauchy', wvar=x)[0]
        value += quad(ordinary, 1, 3, limit=200)[0]
    else:
        value = quad(ordinary, 0, 1)[0]
        value += quad(smooth, 1, 3, weight='cauchy', wvar=x, limit=200)[0]
    value += quad(ordinary, 3, np.inf, limit=200)[0]
    return -value/(2*np.pi)


for x in (0.2, 0.5, 0.8):
    assert abs(coulomb_field(x) + np.arccosh(1/x)/np.pi) < 1e-5
for x in (1.5, 2.2):
    assert abs(coulomb_field(x)) < 1e-5

# Finite contacts: constrained boundary elements against the derived law.
L_test = 4.0
numerical = {}
for drop, doping in ((0.5, 1.0), (1.0, 1.0), (1.0, 2.0)):
    result = solve_sheet(drop, doping, doping, L_test, 1.5)
    expected = L_test * gap_ratio(drop/(doping*L_test))
    # The numerical edge can only lie on a cell boundary.
    assert abs(result['xn'] - expected) < 2*result['cell']
    assert abs(result['xp'] - expected) < 2*result['cell']
    numerical[drop, doping] = (result['xn'], expected)

capacitance_tests = []
for drop in (0.5, 1.0):
    low = solve_sheet(0.9*drop, 1.0, 1.0, L_test, 1.5)['charge']
    high = solve_sheet(1.1*drop, 1.0, 1.0, L_test, 1.5)['charge']
    measured = (high - low)/(0.2*drop)
    expected = capacitance_factor(gap_ratio(drop/L_test))
    assert abs(measured/expected - 1) < 0.01
    capacitance_tests.append((drop, measured, expected))

# Unequal doping: edges, potential profile and total drop.
xn, xp, theta0 = infinite_sheet_edges(1.0, 1.0, 3.0)
unequal = solve_sheet(1.0, 1.0, 3.0, 20.0, 4.0)
assert abs(unequal['xn'] - xn) < 2*unequal['cell']
assert abs(unequal['xp'] - xp) < 2*unequal['cell']
half_gap, centre = (xn + xp)/2, (xn - xp)/2


def unequal_field(theta):
    return -4/(2*np.pi)*np.log(abs(np.sin((theta0 + theta)/2)
                                   / np.sin((theta0 - theta)/2)))


def weighted_field(theta):
    return -unequal_field(theta)*half_gap*np.sin(theta)


total_drop = (quad(weighted_field, 0, theta0)[0]
              + quad(weighted_field, theta0, np.pi)[0])
assert abs(total_drop - 1) < 1e-6
angle = [np.arccos((x - centre)/half_gap) for x in (0.9, 0.3)]
profile_formula = quad(weighted_field, angle[0], angle[1])[0]
phi_points = np.interp([0.3, 0.9], unequal['mid'], unequal['phi'])
profile_numeric = phi_points[1] - phi_points[0]
assert abs(profile_formula - profile_numeric) < 0.01


# Closed finite-contact field and charge against the elliptic formulas.
def drop_from_field(k):
    """Integral of [artanh(r/k) - r artanh(k)]/pi over the gap, with
    r = sqrt((k^2-x^2)/(1-x^2)) and x = k sin(t)^2.

    With q = r/k, artanh(q) = log((1+q)/sqrt(1-q^2)); the root is written
    out so that nothing cancels near the junction centre.
    """
    def integrand(t):
        s, c = np.sin(t), np.cos(t)
        x = k*s*s
        q = c*np.sqrt((1 + s*s)/(1 - x*x))
        root = s*s*np.sqrt((1 - k*k)/(1 - x*x))
        field = (np.log((1 + q)/root) - k*q*np.arctanh(k))/np.pi
        return field*2*k*s*c
    return 2*quad(integrand, 0, np.pi/2, epsabs=1e-11, limit=200)[0]


def charge_from_density(k):
    def integrand(t):
        x = np.sqrt((k*np.cos(t))**2 + np.sin(t)**2)
        rho = np.tan(t)
        density = 2/np.pi*(np.arctan2(k, rho) + rho*np.arctanh(k))
        return density*(1 - k*k)*np.sin(t)*np.cos(t)/x
    return k + quad(integrand, 0, np.pi/2, epsabs=1e-12, limit=200)[0]


for k in (0.1, 0.3, 0.6):
    assert abs(drop_from_field(k) - scaled_drop(k)) < 1e-6
    step = 1e-3
    slope = ((charge_from_density(k + step) - charge_from_density(k - step))
             / (drop_from_field(k + step) - drop_from_field(k - step)))
    assert abs(slope/capacitance_factor(k) - 1) < 1e-4
assert abs(scaled_drop(0.1)/0.1 - (1 - 0.1**2/4)) < 2e-5
k_limit = brentq(lambda k: 1 - k*np.arctanh(k), 0.5, 0.99)

# Worked example in SI units.
e = const.e
eps_above, eps_below = 1.0, 4.0
eps = const.epsilon_0*(eps_above + eps_below)/2
N = 1e15
L = 10e-6
temperature = 300.0
thermal_voltage = const.k*temperature/e
rows = []
for V in (1.0, 2.0, 4.0, 8.0):
    l_infinite = eps*V/(e*N)
    k = gap_ratio(l_infinite/L)
    C = eps*capacitance_factor(k)
    C_log = 2*eps/np.pi*np.log(4*L/l_infinite)
    assert abs(C_log/C - 1) < 3e-3
    rows.append((V, l_infinite, k*L, C, C_log))
k_one = rows[0][2]/L
rho_rim = brentq(lambda r: r*np.arctanh(k_one) - np.arctan(r/k_one), 1, 1e6)
x_rim = L*np.sqrt((k_one**2 + rho_rim**2)/(1 + rho_rim**2))
rim = L*L*(1 - k_one**2)/(1 + rho_rim**2)/(L + x_rim)
field_half = e*N/(np.pi*eps)*np.arccosh(2.0)
xn_si, xp_si, theta_si = infinite_sheet_edges(1.0, N, 3*N, eps, e)

print("TESTS, units e = eps = 1")
for (drop, doping), (found, expected) in numerical.items():
    print(f"V={drop:.1f} N={doping:.1f} L={L_test:.0f}: edge numerical "
          f"{found:.3f}, formula {expected:.3f}")
for drop, measured, expected in capacitance_tests:
    print(f"V={drop:.1f} N=1 L={L_test:.0f}: C numerical {measured:.4f}, "
          f"formula {expected:.4f}")
print(f"V=1 Nd=1 Na=3 L=20: xn numerical {unequal['xn']:.3f}, "
      f"infinite-sheet formula {xn:.3f}")
print(f"same junction: xp numerical {unequal['xp']:.3f}, formula {xp:.3f}")
print(f"same junction: phi(0.9)-phi(0.3) numerical {profile_numeric:.4f}, "
      f"formula {profile_formula:.4f}")
print(f"largest l/L of the finite-contact branch: {k_limit:.4f}")
print("EXAMPLE, equal doping")
print(f"relative permittivities above, below, mean: {eps_above:.1f}, "
      f"{eps_below:.1f}, {eps/const.epsilon_0:.2f}")
print(f"sheet doping N: {N/1e4:.1e} cm^-2")
print(f"contact outer edge L: {L*1e6:.1f} um")
print(f"temperature: {temperature:.0f} K")
print(f"thermal voltage kT/e: {thermal_voltage*1e3:.2f} mV")
print(f"thermal screening length 2 eps kT/(e^2 N): "
      f"{2*eps*thermal_voltage/(e*N)*1e9:.2f} nm")
print(f"mean dopant spacing N^(-1/2): {N**-0.5*1e9:.1f} nm")
print(f"capacitance scale 2 eps/pi: {2*eps/np.pi*1e12:.3f} pF/m")
for V, l_inf, l_finite, C, C_log in rows:
    print(f"V={V:.0f} V: l infinite {l_inf*1e9:.2f} nm, "
          f"l with contacts {l_finite*1e9:.2f} nm")
    print(f"V={V:.0f} V: total width infinite {2*l_inf*1e9:.2f} nm, "
          f"C {C*1e12:.3f} pF/m, C log {C_log*1e12:.3f} pF/m")
print(f"C(8 V)/C(1 V), sheet: {rows[-1][3]/rows[0][3]:.4f}")
print(f"C(8 V)/C(1 V), abrupt bulk junction: "
      f"{(rows[-1][0]/rows[0][0])**-0.5:.4f}")
print(f"|E_x| at x=l/2, infinite sheet: {field_half*1e-6:.3f} V/um")
print(f"rim needing metal at V=1 V: {rim*1e9:.3f} nm")
print("EXAMPLE, Na = 3 Nd, Nd = N, V = 1 V, infinite sheet")
print(f"theta0: {np.degrees(theta_si):.1f} degrees")
print(f"xn: {xn_si*1e9:.2f} nm")
print(f"xp: {xp_si*1e9:.2f} nm")
print(f"total width: {(xn_si + xp_si)*1e9:.2f} nm")
print(f"xn/xp in the sheet: {xn_si/xp_si:.3f}")
print(f"xn/xp in a bulk junction, Na/Nd: {3*N/N:.3f}")
print("success")
```

Running it gives:

```
TESTS, units e = eps = 1
V=0.5 N=1.0 L=4: edge numerical 0.501, formula 0.502
V=1.0 N=1.0 L=4: edge numerical 1.020, formula 1.017
V=1.0 N=2.0 L=4: edge numerical 0.501, formula 0.502
V=0.5 N=1 L=4: C numerical 2.2023, formula 2.2013
V=1.0 N=1 L=4: C numerical 1.7449, formula 1.7439
V=1 Nd=1 Na=3 L=20: xn numerical 1.196, infinite-sheet formula 1.207
same junction: xp numerical 0.210, formula 0.207
same junction: phi(0.9)-phi(0.3) numerical 0.2983, formula 0.2983
largest l/L of the finite-contact branch: 0.8336
EXAMPLE, equal doping
relative permittivities above, below, mean: 1.0, 4.0, 2.50
sheet doping N: 1.0e+11 cm^-2
contact outer edge L: 10.0 um
temperature: 300 K
thermal voltage kT/e: 25.85 mV
thermal screening length 2 eps kT/(e^2 N): 7.14 nm
mean dopant spacing N^(-1/2): 31.6 nm
capacitance scale 2 eps/pi: 14.092 pF/m
V=1 V: l infinite 138.16 nm, l with contacts 138.17 nm
V=1 V: total width infinite 276.32 nm, C 79.875 pF/m, C log 79.876 pF/m
V=2 V: l infinite 276.32 nm, l with contacts 276.37 nm
V=2 V: total width infinite 552.63 nm, C 70.103 pF/m, C log 70.108 pF/m
V=4 V: l infinite 552.63 nm, l with contacts 553.06 nm
V=4 V: total width infinite 1105.27 nm, C 60.319 pF/m, C log 60.341 pF/m
V=8 V: l infinite 1105.27 nm, l with contacts 1108.69 nm
V=8 V: total width infinite 2210.54 nm, C 50.486 pF/m, C log 50.573 pF/m
C(8 V)/C(1 V), sheet: 0.6321
C(8 V)/C(1 V), abrupt bulk junction: 0.3536
|E_x| at x=l/2, infinite sheet: 3.034 V/um
rim needing metal at V=1 V: 0.387 nm
EXAMPLE, Na = 3 Nd, Nd = N, V = 1 V, infinite sheet
theta0: 135.0 degrees
xn: 166.77 nm
xp: 28.61 nm
total width: 195.39 nm
xn/xp in the sheet: 5.828
xn/xp in a bulk junction, Na/Nd: 3.000
success
```
